# Steady thickness of a fluorocarbon film and its stability: a program that tests the result

```python
"""Fluorocarbon film balance with attenuated removal.

Result under test: dh/dt = D - R0*exp(-h/L) has, for R0 > D, the single
steady thickness h* = L*ln(R0/D), and this steady state is UNSTABLE:
thinner films clear in finite time, thicker films grow without limit.
h: film thickness (nm); D: deposition rate; R0: removal rate at h -> 0;
L: attenuation length (nm). Rates are nm/min on input, nm/s internally.
"""
import numpy as np
from scipy.constants import minute, nano
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

deposition_min = 20.0
removal_min = 80.0
removal_b_min = 40.0
length = 1.5
D = deposition_min / minute
R0 = removal_min / minute
RB = removal_b_min / minute


def net_rate(h, removal=R0):
    return D - removal * np.exp(-h / length)


def threshold(removal=R0):
    return length * np.log(removal / D)


def thickness(t, start, removal=R0):
    ratio = removal / D
    u = ratio + (np.exp(start / length) - ratio) * np.exp(D * t / length)
    return length * np.log(u)


def clearing_time(start, removal=R0):
    ratio = removal / D
    return length / D * np.log((ratio - 1) / (ratio - np.exp(start / length)))


def integrate(rate, start, duration):
    sol = solve_ivp(lambda t, y: [rate(y[0])], (0.0, duration), [start],
                    method="DOP853", rtol=1e-11, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]


# Steady thickness from the balance itself, for both surfaces
h_star = threshold()
h_star_b = threshold(RB)
root = brentq(net_rate, 0.0, 20.0, xtol=1e-13)
root_b = brentq(lambda h: net_rate(h, RB), 0.0, 20.0, xtol=1e-13)
assert abs(root - h_star) < 1e-10
assert abs(root_b - h_star_b) < 1e-10

# Slope of the net rate at the numerical root: positive means unstable
step = 1e-4
slope = (net_rate(root + step) - net_rate(root - step)) / (2 * step)
assert slope > 0 and abs(slope * length / D - 1) < 1e-7
tau = length / D

# Trajectories on both sides of the threshold
low, high = 2.0, 2.1
low_10 = integrate(net_rate, low, 10.0)
high_30 = integrate(net_rate, high, 30.0)
high_60 = integrate(net_rate, high, 60.0)
assert abs(low_10 - thickness(10.0, low)) < 1e-7
assert abs(high_30 - thickness(30.0, high)) < 1e-7
assert low_10 < low and high_30 > high

# Clearing time as the integral of dh divided by the net loss rate
t_low = clearing_time(low)
t_quad = quad(lambda h: -1.0 / net_rate(h), 0.0, low, epsabs=1e-10)[0]
assert abs(t_low - t_quad) < 1e-7

# Late growth law; the neglected term is about 2e-4 nm at 60 s
late_law = D * 60.0 + length * np.log(np.exp(high / length) - R0 / D)
assert abs(high_60 - late_law) < 1e-3

# Sensitivity: root recomputed with removal raised by ten percent
root_up = brentq(lambda h: net_rate(h, 1.1 * R0), 0.0, 20.0, xtol=1e-13)
shift = root_up - root
assert abs(shift - length * np.log(1.1)) < 1e-10

# Contrast model: attenuated growth against constant removal is stable


def swapped_rate(h):
    return R0 * np.exp(-h / length) - D


swap_thin = integrate(swapped_rate, 1.0, 60.0)
swap_thick = integrate(swapped_rate, 4.0, 60.0)
assert abs(swap_thin - root) < 1e-4 and abs(swap_thick - root) < 1e-4

# With removal weaker than deposition every film grows
weak_removal = 0.75 * D
assert np.all(net_rate(np.linspace(0.0, 20.0, 2001), weak_removal) > 0)

# Two surfaces: one film thickness, opposite fate in this model.
# Real selective etching usually runs through a stable steady film whose
# thickness depends on the substrate; this model has no such state.
common = 1.5
t_a = clearing_time(common)
t_a_quad = quad(lambda h: -1.0 / net_rate(h), 0.0, common)[0]
b_10 = integrate(lambda h: net_rate(h, RB), common, 10.0)
assert abs(t_a - t_a_quad) < 1e-7
assert abs(b_10 - thickness(10.0, common, RB)) < 1e-7
assert h_star_b < common < h_star and b_10 > common

print(f"deposition rate D = {deposition_min:.1f} nm/min")
print(f"removal rate at zero thickness R0 = {removal_min:.1f} nm/min")
print(f"attenuation length L = {length:.2f} nm")
print(f"ratio R0/D = {R0 / D:.3f}")
print(f"ln(R0/D) = {np.log(R0 / D):.5f}")
print(f"steady thickness h* = {h_star:.4f} nm")
print(f"steady thickness h* = {h_star * nano:.4e} m")
print(f"steady thickness by root finding = {root:.4f} nm")
print(f"removal rate at h* = {R0 * np.exp(-root / length) * minute:.3f} nm/min")
print(f"slope of net rate at h* = {slope:.5f} 1/s")
print(f"e-folding time L/D = {tau:.3f} s")
for h in (low, high):
    print(f"removal rate at {h:.1f} nm = "
          f"{R0 * np.exp(-h / length) * minute:.3f} nm/min")
    print(f"net growth rate at {h:.1f} nm = {net_rate(h) * minute:.3f} nm/min")
print(f"start 2.0 nm: thickness after 10 s = {low_10:.3f} nm")
print(f"start 2.0 nm: clearing time, formula = {t_low:.3f} s")
print(f"start 2.0 nm: clearing time, quadrature = {t_quad:.3f} s")
print(f"start 2.1 nm: thickness after 30 s = {high_30:.3f} nm")
print(f"start 2.1 nm: thickness after 60 s = {high_60:.3f} nm")
print(f"start 2.1 nm: late growth law at 60 s = {late_law:.3f} nm")
print(f"shift of h* for R0 raised by 10% = {shift:.4f} nm")
print(f"contrast model, start 1.0 nm: after 60 s = {swap_thin:.4f} nm")
print(f"contrast model, start 4.0 nm: after 60 s = {swap_thick:.4f} nm")
print(f"surface B: R0 = {removal_b_min:.1f} nm/min")
print(f"surface B: steady thickness = {h_star_b:.4f} nm")
print(f"common starting film = {common:.2f} nm")
print(f"common film on first surface: clearing time = {t_a:.3f} s")
print(f"common film on surface B: thickness after 10 s = {b_10:.3f} nm")
print("checks complete")
```

Output:

```
deposition rate D = 20.0 nm/min
removal rate at zero thickness R0 = 80.0 nm/min
attenuation length L = 1.50 nm
ratio R0/D = 4.000
ln(R0/D) = 1.38629
steady thickness h* = 2.0794 nm
steady thickness h* = 2.0794e-09 m
steady thickness by root finding = 2.0794 nm
removal rate at h* = 20.000 nm/min
slope of net rate at h* = 0.22222 1/s
e-folding time L/D = 4.500 s
removal rate at 2.0 nm = 21.088 nm/min
net growth rate at 2.0 nm = -1.088 nm/min
removal rate at 2.1 nm = 19.728 nm/min
net growth rate at 2.1 nm = 0.272 nm/min
start 2.0 nm: thickness after 10 s = 1.110 nm
start 2.0 nm: clearing time, formula = 12.046 s
start 2.0 nm: clearing time, quadrature = 12.046 s
start 2.1 nm: thickness after 30 s = 5.787 nm
start 2.1 nm: thickness after 60 s = 15.655 nm
start 2.1 nm: late growth law at 60 s = 15.655 nm
shift of h* for R0 raised by 10% = 0.1430 nm
contrast model, start 1.0 nm: after 60 s = 2.0794 nm
contrast model, start 4.0 nm: after 60 s = 2.0794 nm
surface B: R0 = 40.0 nm/min
surface B: steady thickness = 1.0397 nm
common starting film = 1.50 nm
common film on first surface: clearing time = 3.827 s
common film on surface B: thickness after 10 s = 3.233 nm
checks complete
```
